# The one-loop scalar QED vertex and its infrared logarithm: verification in Python

```python
# One-loop on-shell vertex of scalar QED, compared with spinor QED.
# Result under test (Feynman gauge, photon mass lam -> 0, no vacuum polarization):
#   F = 1 - (alpha/2pi) [ (chi coth chi - 1)(ln(m^2/lam^2) - 2) + 4 coth(chi) K ]
#   K = integral_0^{chi/2} ln( cosh(chi/2)/cosh y ) dy
#   F1(spinor) - F = -(alpha/4pi) chi tanh(chi/2),  F2 = (alpha/2pi) chi/sinh(chi)
# chi: rapidity between p and p', p.p' = m^2 cosh chi, Q2 = -q^2 = 4 m^2 sinh^2(chi/2).
# Mass unit m = 1. Loop corrections are held in units of alpha/(4 pi).
import numpy as np
from scipy.integrate import quad
from scipy.constants import fine_structure as alpha


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


# ---------- closed forms ----------
def rapidity(Q2):
    return 2 * np.arcsinh(np.sqrt(Q2) / 2)


def ir_function(Q2):
    chi = rapidity(Q2)
    return chi / np.tanh(chi) - 1


def K_integral(Q2):
    chi = rapidity(Q2)
    return quad(lambda y: np.log(np.cosh(chi / 2) / np.cosh(y)),
                0, chi / 2, epsabs=1e-13)[0]


def scalar_closed(Q2, lam):
    log_ir = -2 * np.log(lam)
    return -2 * (ir_function(Q2) * (log_ir - 2)
                 + 4 / np.tanh(rapidity(Q2)) * K_integral(Q2))


def dirac_closed(Q2, lam):
    chi = rapidity(Q2)
    return scalar_closed(Q2, lam) - chi * np.tanh(chi / 2)


def pauli_closed(Q2):
    chi = rapidity(Q2)
    return 2 * chi / np.sinh(chi)


# ---------- test A: direct Euclidean momentum integration ----------
# Timelike 0 < q^2 < 4: Euclidean external momenta are i times real unit
# vectors at angle theta. The loop momentum is shifted by i*shift, which
# crosses no singularity and keeps every denominator away from zero.
lam_A, reg_A, shift = 0.8, 2.0, 0.4
t, wt = gauss(80, 0, 1)
c, wc = gauss(24, 0, 1)
nphi = 48
phi = 2 * np.pi * np.arange(nphi) / nphi
r = (t / (1 - t))[:, None, None]
cc = c[None, :, None]
weight = ((wt / (1 - t)**2)[:, None, None] * r**3 * wc[None, :, None] * cc
          * (2 * np.pi / nphi) * 2 * np.pi / np.pi**2)
lx = r * cc * np.cos(phi)
ky = r * cc * np.sin(phi)
kx = lx + 1j * shift
k2 = r**2 + 2j * shift * lx - shift**2
photon = 1 / (k2 + lam_A**2) - 1 / (k2 + reg_A**2)


def euclidean_vertex(theta):
    ch, sh = np.cos(theta / 2), np.sin(theta / 2)
    p_in, p_out = 1j * np.array([ch, -sh]), 1j * np.array([ch, sh])
    P = p_in + p_out
    den_in = k2 - 2 * (kx * p_in[0] + ky * p_in[1])
    den_out = k2 - 2 * (kx * p_out[0] + ky * p_out[1])
    contraction = 4 * (p_in @ p_out) - 2 * (kx * P[0] + ky * P[1]) + k2
    k = (kx, ky)
    tri = np.array([np.sum(weight * photon * contraction * (P[j] - 2 * k[j])
                           / (den_in * den_out)) for j in (0, 1)])
    sea_in = np.array([np.sum(-2 * weight * photon * (2 * p_in[j] - k[j])
                              / den_in) for j in (0, 1)])
    sea_out = np.array([np.sum(-2 * weight * photon * (2 * p_out[j] - k[j])
                               / den_out) for j in (0, 1)])
    return tri, sea_in, sea_out, P[0]


def self_energy(scale):
    # p^2 = scale^2; the photon tadpole is independent of p and is left out
    p = 1j * scale
    den = k2 - 2 * kx * p + 1 - scale**2
    return np.sum(-weight * photon * (4 * p**2 - 4 * p * kx + k2) / den)


def reduced_vertex(theta, lam):
    s, ws = gauss(60, 0, 1)
    u, wu = gauss(60, 0, 1)
    S, U = s[:, None], u[None, :]
    W = ws[:, None] * wu[None, :] * S
    q2 = 2 - 2 * np.cos(theta)
    delta = S**2 * (1 - U * (1 - U) * q2) + lam**2 * (1 - S)
    C0, C1 = -np.sum(W / delta), -np.sum(W * S / 2 / delta)
    B0 = -np.sum(ws * np.log(s**2 + (1 - s) * lam**2))
    return (4 * np.cos(theta) - lam**2) * (C0 - 2 * C1) - 2 * B0


theta_A = 1.0
tri, sin_, sout, Px = euclidean_vertex(theta_A)
tri0, sin0, sout0, Px0 = euclidean_vertex(0.0)
total = tri + sin_ + sout
G_direct = (total[0] / Px).real
G_reduced = reduced_vertex(theta_A, lam_A) - reduced_vertex(theta_A, reg_A)
G_zero = ((tri0 + sin0 + sout0)[0] / Px0).real
sea_theta = ((sin_ + sout)[0] / Px).real
sea_zero = ((sin0 + sout0)[0] / Px0).real
h = 1e-3
sigma_prime = ((self_energy(1 + h) - self_energy(1 - h)) / (4 * h)).real
assert abs(total[0] / Px - G_reduced) < 1e-6
assert abs(total[1]) < 1e-8 and abs(sin_[1]) > 1e-2
assert abs(sea_theta - sea_zero) < 1e-6
assert abs(G_zero + sigma_prime) < 2e-5      # finite-difference error h^2
assert abs((tri0[0] / Px0).real + sigma_prime) > 0.1   # triangle alone fails

# ---------- test B: unreduced numerators over Feynman parameters ----------
metric = np.diag([1.0, -1.0, -1.0, -1.0])
g = np.diag(metric)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]], complex)]
one2, zero2, one4 = np.eye(2), np.zeros((2, 2)), np.eye(4)
gamma = [np.block([[one2, zero2], [zero2, -one2]]).astype(complex)]
gamma += [np.block([[zero2, s], [-s, zero2]]) for s in pauli]


def slash(a):
    return sum(g[i] * a[i] * gamma[i] for i in range(4))


def mdot(a, b):
    return np.sum(a * b * g, axis=-1)


def breit_momenta(Q2):
    E, z = np.sqrt(1 + Q2 / 4), np.sqrt(Q2) / 2
    return np.array([E, 0, 0, -z]), np.array([E, 0, 0, z])


def quadratic_part(f, k):
    # coefficient of l^2 after averaging f(k + l) over directions of l
    return sum(g[a] * (f(k + one4[a]) + f(k - one4[a]) - 2 * f(k))
               for a in range(4)) / 8


ls, wls = gauss(300, -25, 0)
us, wus = gauss(40, 0, 1)
S_B, U_B = np.exp(ls)[:, None], us[None, :]
W_B = wls[:, None] * wus[None, :] * S_B**2
X_B, Y_B = S_B * U_B, S_B * (1 - U_B)


def parameter_integral(num, quad_coeff, Q2, lam):
    delta = S_B**2 + X_B * Y_B * Q2 + lam**2 * (1 - S_B)
    return np.sum(W_B * (-num / delta - 2 * quad_coeff * np.log(delta)))


def scalar_numeric(Q2, lam):
    p, pp = breit_momenta(Q2)
    P = p + pp

    def f(k):
        return mdot(2 * pp - k, 2 * p - k) * mdot(P - 2 * k, P) / mdot(P, P)
    k = X_B[..., None] * p + Y_B[..., None] * pp
    return parameter_integral(f(k), quadratic_part(f, k), Q2, lam)


def spinor_numeric(Q2, lam):
    p, pp = breit_momenta(Q2)
    P = p + pp
    left, right = slash(p) + one4, slash(pp) + one4

    def project(N):
        tg = sum(g[i] * np.trace(left @ gamma[i] @ right @ N[i])
                 for i in range(4))
        tp = sum(g[i] * P[i] * np.trace(left @ right @ N[i])
                 for i in range(4))
        return np.array([tg, tp]).real
    basis = np.column_stack([project(gamma),
                             project([P[i] * one4 for i in range(4)])])

    def f(k):
        A, B = slash(pp - k) + one4, slash(p - k) + one4
        N = [sum(g[a] * gamma[a] @ A @ gamma[i] @ B @ gamma[a]
                 for a in range(4)) for i in range(4)]
        cg, cp = np.linalg.solve(basis, project(N))
        return np.array([cg + 2 * cp, -2 * cp])     # Dirac, Pauli parts
    # the numerator is exactly quadratic in k, so six points determine it
    pts = [(0, 0), (1, 0), (0, 1), (2, 0), (1, 1), (0, 2)]
    mono = np.array([[1, x, y, x * x, x * y, y * y] for x, y in pts], float)
    coef = np.linalg.solve(mono, np.array([f(x * p + y * pp)
                                          for x, y in pts]))
    terms = [1, X_B, Y_B, X_B**2, X_B * Y_B, Y_B**2]
    q_part = quadratic_part(f, np.zeros(4))
    return np.array([parameter_integral(
        sum(coef[j, i] * terms[j] for j in range(6)), q_part[i], Q2, lam)
        for i in (0, 1)])


lam_B, lam_C = 1e-6, 1e-5
Q_ref = 0.01
s_ref, f_ref = scalar_numeric(Q_ref, lam_B), spinor_numeric(Q_ref, lam_B)
s_ref_C, f_ref_C = scalar_numeric(Q_ref, lam_C), spinor_numeric(Q_ref, lam_C)
log_step = 2 * np.log(lam_C / lam_B)
checks = []
for Q2 in (1.0, 4.0, 10.0):
    sc, sp = scalar_numeric(Q2, lam_B), spinor_numeric(Q2, lam_B)
    sc_C, sp_C = scalar_numeric(Q2, lam_C), spinor_numeric(Q2, lam_C)
    # differences in Q2 remove the ultraviolet constants
    sc_formula = scalar_closed(Q2, lam_B) - scalar_closed(Q_ref, lam_B)
    sp_formula = dirac_closed(Q2, lam_B) - dirac_closed(Q_ref, lam_B)
    assert abs(sc - s_ref - sc_formula) < 1e-4
    assert abs(sp[0] - f_ref[0] - sp_formula) < 1e-4
    assert abs(sp[1] - pauli_closed(Q2)) < 1e-4
    slope_sc = ((sc - s_ref) - (sc_C - s_ref_C)) / log_step
    slope_sp = ((sp[0] - f_ref[0]) - (sp_C[0] - f_ref_C[0])) / log_step
    slope_formula = -2 * (ir_function(Q2) - ir_function(Q_ref))
    assert abs(slope_sc - slope_formula) < 1e-4
    assert abs(slope_sp - slope_formula) < 1e-4
    assert abs(sp[1] - sp_C[1]) < 1e-4              # F2 has no infrared log
    checks.append((Q2, slope_sc, slope_sp, slope_formula))


# ---------- test C: soft emission, and limiting forms ----------
def soft_emission(Q2):
    E, z = np.sqrt(1 + Q2 / 4), np.sqrt(Q2) / 2
    return quad(lambda x: 0.5 * ((2 + Q2) / ((E - z * x) * (E + z * x))
                - 1 / (E - z * x)**2 - 1 / (E + z * x)**2), -1, 1)[0]


for Q2 in (0.1, 1.0, 10.0, 100.0):
    assert abs(soft_emission(Q2) / 2 - ir_function(Q2)) < 1e-7
small = 1e-4
slope_num = -scalar_closed(small, lam_B) / small
slope_lim = 4 / 3 * (-np.log(lam_B) - 0.75)
assert abs(slope_num - slope_lim) < 2e-3            # next order in Q2
X = 1e6
lnX, log_ir = np.log(X), -2 * np.log(lam_B)
high_lim = -(lnX**2 - np.pi**2 / 3 + 2 * (lnX - 1) * log_ir - 4 * lnX + 4)
high_num = scalar_closed(X, lam_B)
assert abs(high_num - high_lim) < 2e-3              # power corrections

# ---------- printed numbers ----------
print("Euclidean check; corrections in units of alpha/(4 pi), m = 1")
print(f"angle theta = {theta_A:.1f} rad, q^2/m^2 = {2-2*np.cos(theta_A):.6f}")
print(f"photon mass/m = {lam_A}, regulator mass/m = {reg_A}")
print(f"vertex, direct integration  = {G_direct:.7f}")
print(f"vertex, reduced formula     = {G_reduced:.7f}")
print(f"q-direction: one seagull    = {abs(sin_[1]):.6f} m")
print(f"q-direction: all diagrams   = {abs(total[1]):.1e} m")
print(f"seagull pair at theta, at 0 = {sea_theta:.7f}, {sea_zero:.7f}")
print(f"triangle at q=0             = {(tri0[0]/Px0).real:.6f}")
print(f"all diagrams at q=0         = {G_zero:.6f}")
print(f"self-energy slope at p^2=m^2 = {sigma_prime:.6f}")
print("Infrared slope d/d ln(m^2/lam^2), units alpha/(4 pi),")
print(f"relative to Q2/m^2 = {Q_ref}: scalar, spinor, formula")
for Q2, a, b, f in checks:
    print(f"Q2/m^2 = {Q2:5.1f}: {a:.5f}, {b:.5f}, {f:.5f}")
print("Worked example (all entries dimensionless)")
print(f"alpha = {alpha:.9f}, alpha/(2 pi) = {alpha/(2*np.pi):.9f}")
print(f"lam/m = {lam_B:.0e}, ln(m^2/lam^2) = {log_ir:.6f}")
unit = alpha / (4 * np.pi)
for Q2 in (0.1, 1.0, 10.0, 100.0):
    sc, sp = unit * scalar_closed(Q2, lam_B), unit * dirac_closed(Q2, lam_B)
    print(f"Q2/m^2 = {Q2:.1f}: chi = {rapidity(Q2):.6f}, "
          f"K = {K_integral(Q2):.6f}")
    print(f"  chi coth chi - 1 = {ir_function(Q2):.6f}, "
          f"half soft integral = {soft_emission(Q2)/2:.6f}")
    print(f"  F-1 = {sc:.8f}, F1-1 = {sp:.8f}")
    print(f"  F1-F = {sp-sc:.8f}, F2 = {unit*pauli_closed(Q2):.8f}")
print("Limits of the scalar correction, units alpha/(4 pi)")
print(f"m^2 dF/dq^2 near 0: {slope_num:.4f}, limit formula {slope_lim:.4f}")
print(f"F-1 at Q2/m^2 = {X:.0e}: {high_num:.4f}, limit {high_lim:.4f}")
print("done: every assertion held")
```

Printed output:

```
Euclidean check; corrections in units of alpha/(4 pi), m = 1
angle theta = 1.0 rad, q^2/m^2 = 0.919395
photon mass/m = 0.8, regulator mass/m = 2.0
vertex, direct integration  = -3.0298290
vertex, reduced formula     = -3.0298290
q-direction: one seagull    = 1.897885 m
q-direction: all diagrams   = 2.3e-16 m
seagull pair at theta, at 0 = -3.9586642, -3.9586642
triangle at q=0             = 0.605950
all diagrams at q=0         = -3.352714
self-energy slope at p^2=m^2 = 3.352716
Infrared slope d/d ln(m^2/lam^2), units alpha/(4 pi),
relative to Q2/m^2 = 0.01: scalar, spinor, formula
Q2/m^2 =   1.0: -0.57579, -0.57579, -0.57580
Q2/m^2 =   4.0: -1.73269, -1.73269, -1.73269
Q2/m^2 =  10.0: -3.01941, -3.01941, -3.01942
Worked example (all entries dimensionless)
alpha = 0.007297353, alpha/(2 pi) = 0.001161410
lam/m = 1e-06, ln(m^2/lam^2) = 27.631021
Q2/m^2 = 0.1: chi = 0.314925, K = 0.001295
  chi coth chi - 1 = 0.032843, half soft integral = 0.032843
  F-1 = -0.00099739, F1-1 = -0.00102596
  F1-F = -0.00002856, F2 = 0.00114243
Q2/m^2 = 1.0: chi = 0.962424, K = 0.035530
  chi coth chi - 1 = 0.291227, half soft integral = 0.291227
  F-1 = -0.00889072, F1-1 = -0.00914066
  F1-F = -0.00024994, F2 = 0.00099976
Q2/m^2 = 10.0: chi = 2.477889, K = 0.497209
  chi coth chi - 1 = 1.513038, half soft integral = 1.513038
  F-1 = -0.04738291, F1-1 = -0.04859902
  F1-F = -0.00121611, F2 = 0.00048644
Q2/m^2 = 100.0: chi = 4.624877, K = 2.289905
  chi coth chi - 1 = 3.625766, half soft integral = 3.625766
  F-1 = -0.11857235, F1-1 = -0.12120588
  F1-F = -0.00263353, F2 = 0.00010534
Limits of the scalar correction, units alpha/(4 pi)
m^2 dF/dq^2 near 0: 17.4204, limit formula 17.4207
F-1 at Q2/m^2 = 1e+06: -844.5279, limit -844.5277
done: every assertion held
```
